# Equal conductance and capacitance-derivative peaks in single-time-constant MOS inversion: test program

```python
"""
Result under test: for one minority-carrier time constant in a MOS capacitor,
G_m/omega and D = -dC_m/d(ln omega) have the same peak height and frequency.
Y = G_m + j omega C_m is the admittance per area. The lumped circuit has an
oxide capacitance c_ox in series with a depletion capacitance c_d, which is in
parallel with an inversion capacitance c_i in series with a conductance g.
Peak height = (C_low - C_high)/2; peak omega = g*(1/c_i + 1/(c_ox+c_d)).
An independent spatial calculation solves linearized Poisson and transport
equations. Units inside the program: cm, V, A, F, s unless marked SI.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar


def series(a, b):
    return a * b / (a + b)


def log_slope(response, log_w, step):
    """Minus the derivative of capacitance with respect to ln omega."""
    return -(response(log_w + step).real
             - response(log_w - step).real) / (2 * step)


def find_peaks(response, centre, step=1e-3, half_range=2.5, xtol=1e-7):
    """Return omega and height for G/omega, then omega and height for D."""
    out = []
    for curve in (lambda s: -response(s).imag,
                  lambda s: log_slope(response, s, step)):
        best = minimize_scalar(lambda s: -curve(s), method="bounded",
                               bounds=(centre - half_range,
                                       centre + half_range + 0.3),
                               options={"xatol": xtol})
        out += [np.exp(best.x), -best.fun]
    return out


def circuit(log_w, c_ox, c_d, c_i, g, r_series=0.0):
    """Complex capacitance Y/(j omega), assembled from impedances."""
    jw = 1j * np.exp(log_w)
    minority = 1 / (1 / (jw * c_i) + 1 / g)
    impedance = 1 / (jw * c_ox) + 1 / (jw * c_d + minority) + r_series
    return 1 / (impedance * jw)


def circuit_prediction(c_ox, c_d, c_i, g):
    height = (series(c_ox, c_d + c_i) - series(c_ox, c_d)) / 2
    return g * (1 / c_i + 1 / (c_ox + c_d)), height


# Lumped circuits, from weak screening to the strong-inversion limit.
for case in [(1.0, 0.3, 2.0, 0.7), (1.0, 2.0, 5.0, 3.0),
             (2.0, 0.4, 1e6, 0.1)]:
    w_pred, h_pred = circuit_prediction(*case)
    found = find_peaks(lambda s: circuit(s, *case), np.log(w_pred))
    assert np.allclose(found, [w_pred, h_pred, w_pred, h_pred], rtol=1e-4)
limit_height = 2.0**2 / (2 * (2.0 + 0.4))
limit_omega = 0.1 / (2.0 + 0.4)
assert abs(found[1] / limit_height - 1) < 1e-4
assert abs(found[0] / limit_omega - 1) < 1e-4

# A Gaussian spread of ln(tau) must destroy the equality.
spread = 1.0
log_tau = np.linspace(-8, 8, 1601)
weight = np.exp(-log_tau**2 / (2 * spread**2))
weight /= weight.sum()


def spread_response(log_w):
    return np.sum(weight / (1 + 1j * np.exp(log_w + log_tau)))


spread_peaks = find_peaks(spread_response, 0.0)
spread_ratio = spread_peaks[1] / spread_peaks[3]
log_axis = np.linspace(-25, 25, 2001)
loss_curve = np.array([-spread_response(s).imag for s in log_axis])
slope_curve = np.array([log_slope(spread_response, s, 1e-3)
                        for s in log_axis])
area_ratio = loss_curve.sum() / slope_curve.sum()
assert spread_ratio > 1.1
assert np.all(loss_curve >= slope_curve - 1e-10)
assert abs(area_ratio - np.pi / 2) < 1e-4

# Example inputs: rough typical values for a TiN/SiO2/p-Si capacitor.
q = const.e
eps0 = const.epsilon_0 / 100
temperature = 400.0
v_t = const.k * temperature / q
eps_s, eps_ox = 11.7 * eps0, 3.9 * eps0
doping, n_i = 1e17, 5e12
lifetime, mu_n, mu_p = 1e-7, 450.0, 200.0
t_ox, field_ox = 20e-7, 1e6
c_ox = eps_ox / t_ox
minority_ratio = (n_i / doping)**2
field_scale = 2 * q * doping * v_t / eps_s


def energy_function(u):
    return (np.exp(-u) + u - 1
            + minority_ratio * (np.exp(u) - u - 1))


# Equilibrium electrostatics from the first integral of Poisson's equation.
field_s = eps_ox * field_ox / eps_s
u_s = brentq(lambda u: field_scale * energy_function(u) - field_s**2, 5, 60)
psi_s = v_t * u_s
q_depletion = np.sqrt(2 * q * eps_s * doping * v_t * (u_s - 1))
q_inversion = eps_s * field_s - q_depletion
c_d = q * doping * eps_s / q_depletion
slope_h = 1 - np.exp(-u_s) + minority_ratio * (np.exp(u_s) - 1)
c_semiconductor = eps_s * field_scale * slope_h / (2 * field_s * v_t)
c_i = c_semiconductor - c_d


def supply_conductance(temp, intrinsic):
    """Generation and diffusion conductances, and intrinsic-plane field."""
    vt = const.k * temp / q
    u_f = np.log(doping / intrinsic)
    field_i = np.sqrt(2 * q * doping * vt / eps_s * (u_f - 1))
    generation = q * intrinsic / (lifetime * field_i)
    length = np.sqrt(mu_n * vt * lifetime)
    diffusion = q * mu_n * intrinsic**2 / doping / length
    return generation, diffusion, field_i


g_gen, g_diff, field_i = supply_conductance(temperature, n_i)
g_total = g_gen + g_diff
w_model, h_model = circuit_prediction(c_ox, c_d, c_i, g_total)
h_limit = c_ox**2 / (2 * (c_ox + c_d))
w_limit = g_total / (c_ox + c_d)

# Spatial grid and equilibrium carrier profiles.
u_grid = np.concatenate([np.linspace(u_s, 1, 20001),
                         np.geomspace(1, 1e-4, 4001)[1:]])
inverse_field = v_t / np.sqrt(field_scale * energy_function(u_grid))
x_grid = np.concatenate([[0.0], np.cumsum(
    -np.diff(u_grid) * (inverse_field[1:] + inverse_field[:-1]) / 2)])
x = 1e-7 * np.concatenate([np.linspace(0, 4, 161),
                           np.linspace(4, 160, 521)[1:],
                           np.geomspace(160, 6e4, 161)[1:]])
u_x = np.interp(x, x_grid, u_grid)
electrons = n_i**2 / doping * np.exp(u_x)
holes = doping * np.exp(-u_x)
h = np.diff(x)
nodes = len(h)
width = np.concatenate([[h[0] / 2], (h[1:] + h[:-1]) / 2])
store_n = q * electrons[:-1] * width / v_t
store_p = q * holes[:-1] * width / v_t
recombine = (q * n_i**2 * width
             / (v_t * lifetime * (electrons + holes + 2 * n_i)[:-1]))
resist_n = h / (q * mu_n * np.sqrt(electrons[1:] * electrons[:-1]))
resist_p = h / (q * mu_p * np.sqrt(holes[1:] * holes[:-1]))


def transport(log_w):
    """Complex capacitance from Poisson and two-carrier transport.

    Per node: potential, two quasi-Fermi potentials, two edge currents.
    Currents are scaled by omega*c_ox; the back contact is held at zero.
    """
    omega = np.exp(log_w)
    scale = omega * c_ox
    matrix = np.zeros((11, 5 * nodes), dtype=complex)
    base = 5 * np.arange(nodes)

    def put(row, col, value):
        matrix[5 + row - col, col] = value

    right = eps_s / h
    left = np.concatenate([[c_ox], right[:-1]])
    put(base, base, (left + right + store_n + store_p) / c_ox)
    put(base[1:], base[:-1], -left[1:] / c_ox)
    put(base[:-1], base[1:], -right[:-1] / c_ox)
    put(base, base + 1, -store_n / c_ox)
    put(base, base + 2, -store_p / c_ox)
    # Electron continuity.
    put(base + 1, base, -1j * store_n / c_ox)
    put(base + 1, base + 1, 1j * store_n / c_ox + recombine / scale)
    put(base + 1, base + 2, -recombine / scale)
    put(base + 1, base + 3, 1.0)
    put(base[1:] + 1, base[:-1] + 3, -1.0)
    # Hole continuity.
    put(base + 2, base, -1j * store_p / c_ox)
    put(base + 2, base + 2, 1j * store_p / c_ox + recombine / scale)
    put(base + 2, base + 1, -recombine / scale)
    put(base + 2, base + 4, 1.0)
    put(base[1:] + 2, base[:-1] + 4, -1.0)
    # Ohmic form of each carrier current, driven by its quasi-Fermi level.
    for offset, resistance in ((1, resist_n), (2, resist_p)):
        row = base + offset + 2
        put(row, base + offset, 1.0)
        put(row[:-1], base[1:] + offset, -1.0)
        put(row, base + offset + 2, -resistance * scale)
    source = np.zeros(5 * nodes, dtype=complex)
    source[0] = 1.0
    solution = solve_banded((5, 5), matrix, source)
    return c_ox * (1 - solution[0])


w_g, h_g, w_slope, h_slope = find_peaks(
    transport, np.log(w_model), step=0.02, half_range=1.5, xtol=1e-4)
assert abs(h_g / h_slope - 1) < 2e-3
assert abs(w_g / w_slope - 1) < 5e-3
# Device formulas use a depletion edge and a locally constant field.
assert abs(h_g / h_model - 1) < 0.03
assert abs(w_g / w_model - 1) < 0.06

c_low = transport(np.log(w_g * 1e-4)).real
c_high = transport(np.log(w_g * 1e3)).real
delta_c = c_low - c_high
assert abs(2 * h_g / delta_c - 1) < 2e-3
for factor in (0.3, 0.7, 2.0, 4.0):
    s = np.log(w_g * factor)
    conductance_curve = -transport(s).imag
    assert abs(log_slope(transport, s, 0.02)
               / (2 * conductance_curve**2 / delta_c) - 1) < 3e-3
half_g = -transport(np.log(w_g * (2 + np.sqrt(3)))).imag / h_g
half_d = log_slope(transport, np.log(w_g * (1 + np.sqrt(2))), 0.02) / h_slope
assert abs(half_g - 0.5) < 2e-3 and abs(half_d - 0.5) < 2e-3

# Sizes of neglected effects. Formulae with const quantities use SI units.
n_surface = electrons[0]
n_c = 2 * (2 * np.pi * 1.08 * const.m_e * const.k * temperature
           / const.h**2)**1.5 / 1e6
degeneracy = n_surface / (2**1.5 * n_c)
field_average = (q_depletion + q_inversion / 2) / eps_s * 100
airy_length = (const.hbar**2
               / (2 * 0.92 * const.m_e * q * field_average))**(1 / 3)
centroid = 2 / 3 * 2.338 * airy_length
centroid_shift = eps_ox * centroid * 100 / (eps_s * t_ox)
barrier, oxide_drop = 3.1, field_ox * t_ox
assert oxide_drop < barrier
tunnel_exponent = (4 * np.sqrt(2 * 0.4 * const.m_e) * (q * barrier)**1.5
                   / (3 * const.hbar * q * field_ox * 100)
                   * (1 - (1 - oxide_drop / barrier)**1.5))
n_tin = 5e28
fermi_tin = const.hbar**2 * (3 * np.pi**2 * n_tin)**(2/3) / (2*const.m_e)
screening = np.sqrt(2 * const.epsilon_0 * fermi_tin / (3 * q**2 * n_tin))
gate_shift = c_ox * screening * 100 / eps0
trap_share = q * 1e11 / c_i
bulk_trap_density = 1e14
trap_delay = w_g * bulk_trap_density * lifetime / (4 * n_i)
resistive = find_peaks(lambda s: circuit(s, c_ox, c_d, c_i, g_total, 1.0),
                       np.log(w_model))
resistance_error = resistive[1] / resistive[3] - 1
leak = 0.01 * h_model * w_model
leaky = find_peaks(lambda s: circuit(s, c_ox, c_d, c_i, g_total)
                   + leak / (1j * np.exp(s)), np.log(w_model), half_range=2)
assert abs(leaky[1] / h_model - 1.01) < 3e-4
assert abs(leaky[3] / h_model - 1) < 1e-4
cold_gen, cold_diff, _ = supply_conductance(300.0, 1e10)
cold_frequency = (cold_gen + cold_diff) / (c_ox + c_d) / (2 * np.pi)


def show(label, value, unit=""):
    print(f"{label}: {value:.5g} {unit}".rstrip())


show("Temperature", temperature, "K")
show("Oxide thickness", t_ox * 1e7, "nm")
show("Oxide field", field_ox / 1e6, "MV/cm")
show("Acceptor density", doping, "cm^-3")
show("Intrinsic density, rough", n_i, "cm^-3")
show("Carrier lifetime", lifetime * 1e6, "us")
show("Electron mobility, rough", mu_n, "cm2/Vs")
show("Hole mobility, rough", mu_p, "cm2/Vs")
show("Relative permittivity of silicon", eps_s / eps0)
show("Relative permittivity of oxide", eps_ox / eps0)
show("Surface potential", psi_s, "V")
show("Gate voltage above flat band", psi_s + oxide_drop, "V")
show("Oxide capacitance", c_ox * 1e9, "nF/cm2")
show("Depletion capacitance", c_d * 1e9, "nF/cm2")
show("Inversion capacitance", c_i * 1e9, "nF/cm2")
show("Field at intrinsic plane", field_i / 1e6, "MV/cm")
show("Generation conductance", g_gen * 1e6, "uS/cm2")
show("Diffusion conductance", g_diff * 1e6, "uS/cm2")
show("Strong-inversion-limit peak height", h_limit * 1e9, "nF/cm2")
show("Strong-inversion-limit peak frequency", w_limit/(2*np.pi), "Hz")
show("Finite-c_i circuit peak height", h_model * 1e9, "nF/cm2")
show("Finite-c_i circuit peak frequency", w_model / (2*np.pi), "Hz")
show("Transport G/omega peak height", h_g * 1e9, "nF/cm2")
show("Transport -dC/dln(omega) peak height", h_slope * 1e9, "nF/cm2")
show("Transport G/omega peak frequency", w_g / (2*np.pi), "Hz")
show("Transport -dC/dln(omega) peak frequency", w_slope/(2*np.pi), "Hz")
show("Transport G/omega peak angular frequency", w_g, "rad/s")
show("Transport low-frequency capacitance", c_low * 1e9, "nF/cm2")
show("Transport high-frequency capacitance", c_high * 1e9, "nF/cm2")
show("Transport half capacitance step", delta_c * 5e8, "nF/cm2")
show("G/omega fraction at (2+sqrt3) times peak frequency", half_g)
show("Slope fraction at (1+sqrt2) times peak frequency", half_d)
show("Gaussian standard deviation of ln tau", spread)
show("Peak-height ratio G/omega to slope for this spread", spread_ratio)
show("Area ratio G/omega to slope for this spread", area_ratio)
show("Surface electron density", n_surface, "cm^-3")
show("First degeneracy correction at fixed potential", degeneracy * 100, "%")
show("Lowest-subband charge centroid estimate", centroid * 1e9, "nm")
show("Oxide-equivalent centroid thickness over t_ox", centroid_shift * 100, "%")
show("Tunnelling exponent magnitude", tunnel_exponent)
show("TiN screening length, free-electron estimate", screening*1e9, "nm")
show("TiN screening reduction of c_ox", gate_shift * 100, "%")
show("Capacitance of 1e11 cm^-2 eV^-1 traps over c_i", trap_share*100, "%")
show("Bulk-trap delay times omega, 1e14 cm^-3 traps", trap_delay)
show("Omega times carrier lifetime at peak", w_g * lifetime)
show("Peak-height mismatch from 1 ohm cm2", resistance_error*100, "%")
show("Gate-to-bulk leakage raising G/omega peak by 1%", leak * 1e6, "uS/cm2")
show("Rough peak frequency at 300 K, n_i=1e10 cm^-3", cold_frequency, "Hz")
print("every check passed")
```

Printed output:

```
Temperature: 400 K
Oxide thickness: 20 nm
Oxide field: 1 MV/cm
Acceptor density: 1e+17 cm^-3
Intrinsic density, rough: 5e+12 cm^-3
Carrier lifetime: 0.1 us
Electron mobility, rough: 450 cm2/Vs
Hole mobility, rough: 200 cm2/Vs
Relative permittivity of silicon: 11.7
Relative permittivity of oxide: 3.9
Surface potential: 0.83421 V
Gate voltage above flat band: 2.8342 V
Oxide capacitance: 172.66 nF/cm2
Depletion capacitance: 101.87 nF/cm2
Inversion capacitance: 3840 nF/cm2
Field at intrinsic plane: 0.097432 MV/cm
Generation conductance: 82.221 uS/cm2
Diffusion conductance: 14.472 uS/cm2
Strong-inversion-limit peak height: 54.295 nF/cm2
Strong-inversion-limit peak frequency: 56.058 Hz
Finite-c_i circuit peak height: 50.672 nF/cm2
Finite-c_i circuit peak frequency: 60.065 Hz
Transport G/omega peak height: 49.864 nF/cm2
Transport -dC/dln(omega) peak height: 49.857 nF/cm2
Transport G/omega peak frequency: 58.387 Hz
Transport -dC/dln(omega) peak frequency: 58.388 Hz
Transport G/omega peak angular frequency: 366.86 rad/s
Transport low-frequency capacitance: 165.41 nF/cm2
Transport high-frequency capacitance: 65.685 nF/cm2
Transport half capacitance step: 49.864 nF/cm2
G/omega fraction at (2+sqrt3) times peak frequency: 0.50001
Slope fraction at (1+sqrt2) times peak frequency: 0.50011
Gaussian standard deviation of ln tau: 1
Peak-height ratio G/omega to slope for this spread: 1.2238
Area ratio G/omega to slope for this spread: 1.5708
Surface electron density: 8.1011e+18 cm^-3
First degeneracy correction at fixed potential: 6.6051 %
Lowest-subband charge centroid estimate: 1.8559 nm
Oxide-equivalent centroid thickness over t_ox: 3.0932 %
Tunnelling exponent magnitude: 185.96
TiN screening length, free-electron estimate: 0.060387 nm
TiN screening reduction of c_ox: 1.1776 %
Capacitance of 1e11 cm^-2 eV^-1 traps over c_i: 0.41723 %
Bulk-trap delay times omega, 1e14 cm^-3 traps: 0.00018343
Omega times carrier lifetime at peak: 3.6686e-05
Peak-height mismatch from 1 ohm cm2: 0.0030897 %
Gate-to-bulk leakage raising G/omega peak by 1%: 0.19124 uS/cm2
Rough peak frequency at 300 K, n_i=1e10 cm^-3: 0.084519 Hz
every check passed
```
